# Lock-in of a fourfold charge-density wave: a false jump and its repair

**Warning to myself: the first attempt below is wrong.** It gives a first-order lock-in at a mismatch that is too large.

## Setting and conventions

I treat a model chain of the orthorhombic TaS$_3$ kind, with commensurability $M=4$. The charge modulation is $\cos(Gx/M+\phi)$ with $G=2\pi/a$, and the mismatch is $\delta=2k_F-G/M\ge 0$. The amplitude is fixed, the temperature is zero, and impurities and coupling between chains are left out. Per chain,

$$F=\int\left[\frac K2(\phi'-\delta)^2+V(1-\cos M\phi)\right]dx,\qquad K,V>0 .$$

For the parameters I assume a period $a=$ 0.3 nm, a parabolic band with $E_F=$ 0.5 eV above its bottom, and a gap parameter $\Delta=$ 50 meV. I evaluate the coefficients at $k_F=\pi/(Ma)$, so $\hbar v_F=2E_F/k_F$.

- **Stiffness.** A gradient $q$ changes the electron density by $q/\pi$. With the density of states $2/(\pi\hbar v_F)$ for both spins, this costs $\hbar v_Fq^2/(4\pi)$ per length. Hence $K=\hbar v_F/(2\pi)=$ 0.0608 eV nm.
- **Pinning.** I take $V=N(0)\Delta^2(\Delta/E_F)^{M-2}$, with $N(0)=1/(\pi\hbar v_F)$ per spin and an assumed prefactor of one. This gives $V=$ 0.0208 meV/nm.

## Wrong attempt

I look for the best state of a long chain with a uniform gradient:

$$\phi(x)=qx. \tag{1}$$

For $q\ne0$ the cosine averages to zero, so the energy per length is

$$f(q)=\frac K2(q-\delta)^2+V .$$

Its minimum is $V$, at $q=\delta$. The locked state $\phi=0$ has $f=K\delta^2/2$. Equating the two gives

$$\delta_u=\sqrt2\,\sqrt{\frac VK} .$$

**Wrong conclusion:** the chain stays locked up to $\delta_u=$ 0.0262 nm$^{-1}$, and there the mean gradient jumps from zero to $\delta_u$.

## The symptom

I test the supposedly stable locked state by inserting one phase step from $0$ to $2\pi/M$. Stationarity requires

$$K\phi''=MV\sin M\phi ,$$

which has the solution

$$\phi=\frac4M\arctan e^{x/\xi},\qquad \xi=\frac1M\sqrt{\frac KV}.$$

On this solution $\phi'=2\sqrt{V/K}\,\sin(M\phi/2)$, and the elastic and pinning densities are equal. At $\delta=0$ the energy is therefore

$$E_s=\int_0^{2\pi/M}K\phi'\,d\phi=\frac{8\sqrt{KV}}M .$$

The mismatch adds $-K\delta\int\phi'dx=-2\pi K\delta/M$. At $\delta_u$ the total change is

$$\frac{\sqrt{KV}}M\left(8-2\sqrt2\,\pi\right)<0 ,$$

or −0.249 meV in the model. The locked state can lower its energy at the very edge of its claimed range, so the wrong attempt contradicts itself.

## The faulty line

The fault is line (1). For $q\neq0$, $\phi=qx$ has $\phi''=0$, while $MV\sin(Mqx)$ is not zero throughout the chain. It therefore fails the stationarity equation. The trial state pays the full average pinning energy $V$ and excludes states that stay near the minima and advance in steps.

## Mended derivation

Let the phase advance by $2\pi N/M$ over a length $L$, with integer $N$, and put $n=N/L$. For any constant $C\ge0$, the inequality $(A-B)^2\ge0$ gives

$$\frac K2\phi'^2+V(1-\cos M\phi)+C\ \ge\ \phi'\sqrt2\,\sqrt{K[V(1-\cos M\phi)+C]} .$$

Integrating and dividing by $L$, I get

$$f\ \ge\ \frac{K\delta^2}2-C+n\left[J(C)-\frac{2\pi K\delta}M\right], \tag{2}$$

$$J(C)=\sqrt2\int_0^{2\pi/M}\sqrt{K[V(1-\cos M\phi)+C]}\;d\phi .$$

**Locked side.** Set $C=0$, where $J(0)=E_s$. For $n\ge0$ the bracket is non-negative as long as

$$\delta\le\delta_c=\frac{ME_s}{2\pi K}=\frac4\pi\sqrt{\frac VK} .$$

For $n<0$ I use the same inequality with $-\phi'$, and both the steps and the mismatch term cost energy. So $\phi=0$ has the lowest energy for $0\le\delta<\delta_c$. Reflecting $x$ extends this to $|\delta|<\delta_c$.

**Unlocked side.** $J$ grows with $C$ without bound, so for $\delta>\delta_c$ one value $C>0$ satisfies $J(C)=2\pi K\delta/M$. Then (2) reads $f\ge K\delta^2/2-C$. Equality holds for

$$\phi'=\sqrt{\frac{2[V(1-\cos M\phi)+C]}K} ,$$

which is a periodic lattice of phase solitons. With $m=V/(V+C/2)$ and the complete elliptic integrals $\mathbb K(m)$ and $\mathbb E(m)$, written in terms of the parameter $m$, the condition on $C$ and the soliton spacing $\ell=\int d\phi/\phi'$ become

$$\frac{\delta}{\delta_c}=\frac{\mathbb E(m)}{\sqrt m},\qquad \ell=2\xi\sqrt m\,\mathbb K(m),\qquad \bar q=\frac{2\pi}{M\ell} .$$

**Approach to lock-in.** As $m\to1$, the expansions of the elliptic integrals give $\ell/\xi\simeq2\ln(4/\sqrt{1-m})$ and

$$\frac{\delta-\delta_c}{\delta_c}\simeq4\left(1+\frac\ell\xi\right)e^{-\ell/\xi} .$$

To leading logarithmic order,

$$\ell\simeq\xi\ln\frac{\delta_c}{\delta-\delta_c} .$$

The spacing diverges and the mean gradient $\bar q$ goes to zero continuously. There is no jump.

## Size of the error

In the model, $\delta_c=$ 0.0236 nm$^{-1}$. The wrong threshold is too large by the factor $\delta_u/\delta_c=\sqrt2\,\pi/4$, an excess of 11.1 percent. The false jump is 0.0262 nm$^{-1}$ high, where the correct jump is zero.

Between the two thresholds the wrong attempt also misses the whole soliton lattice:

| $\delta/\delta_c$ | $\ell$ (nm) | correct $\bar q$ (nm$^{-1}$) | wrong $\bar q$ (nm$^{-1}$) |
|---|---|---|---|
| 1.001 | 145 | 0.0108 | 0 |
| 1.01 | 111 | 0.0142 | 0 |
| 1.1 | 74.5 | 0.0211 | 0 |

At $\delta_u$ itself the correct mean gradient has already reached 0.825 of $\delta_u$.

The other soliton quantities in the model are:

- phase step $2\pi/M=\pi/2$
- width $\xi=$ 13.5 nm
- energy $E_s=$ 2.25 meV at $\delta=0$

## Depinning field of the locked state

One modulation period $\pi/k_F$ holds two electrons, because the density is $2k_F/\pi$. A phase advance of $2\pi$ therefore carries a charge equal in magnitude to that of two electrons past a fixed point. A static uniform field of magnitude $\mathcal E$, directed so as to increase $\phi$, adds $-e\mathcal E\phi/\pi$ to the energy per length. For a uniform phase, force balance reads

$$MV\sin M\phi=\frac{e\mathcal E}\pi .$$

The left side cannot exceed $MV$, so a static uniform phase exists up to

$$\mathcal E_T=\frac{\pi MV}e ,$$

with $V$ the pinning energy per length of one chain. For the assumed parameters $\mathcal E_T=$ 2620 V/cm.